# Optimizing a one-parameter Jastrow factor for the helium atom: verification in Python

```python
"""Helium with psi = exp(-2 r1 - 2 r2) exp(r12 / (2 (1 + b r12))).

Result under test, with q = 1 + b r12 and hartree atomic units:
  E_L = -4 + b (q^2+q+1)/q^3 - 1/(4 q^4) + (e1-e2).e12/q^2,
where e1, e2, e12 are unit vectors along r1, r2 and r1-r2.
The best b is near 0.15 and gives an energy near -2.878 hartree.
r1, r2: electron-nucleus distances; r12: electron-electron distance.
s = r1+r2, t = r1-r2, u = r12 are used for quadrature.
The nucleus is a fixed point charge 2; relativity is left out.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def local_energy(r1, r2, r12, b):
    q = 1 + b * r12
    angular = (r1 + r2) * (r12**2 - (r1 - r2)**2) / (2 * r1 * r2 * r12)
    return (-4 + b * (q**2 + q + 1) / q**3 - 1 / (4 * q**4)
            + angular / q**2)


# One-dimensional energy: average over the distribution of r12.
nodes, node_weights = np.polynomial.legendre.leggauss(200)
U = 10 * (nodes + 1)
U_WEIGHTS = 10 * node_weights


def reduced_average(b):
    """Return energy, its b derivative, and the means of three terms."""
    q = 1 + b * U
    density = U_WEIGHTS * U**2 * (16 * U**2 + 12 * U + 3)
    density = density * np.exp(-4 * U + U / q)
    density /= density.sum()
    repulsion = b * (q**2 + q + 1) / q**3
    square = -1 / (4 * q**4)
    angular = 8 * U * (4 * U + 1) / (16 * U**2 + 12 * U + 3) / q**2
    local = -4 + repulsion + square + angular
    energy = density @ local
    slope = -density @ ((local - energy) * U**2 / q**2)
    return energy, slope, [density @ x for x in (repulsion, square, angular)]


# Three-dimensional quadrature with exp(-decay*s) in the weights.
def make_grid(decay):
    z, wz = np.polynomial.laguerre.laggauss(40)
    x, wx = np.polynomial.legendre.leggauss(24)
    x, wx = (x + 1) / 2, wx / 2
    s, ratio_u, ratio_t = np.meshgrid(z / decay, x, x, indexing="ij")
    w = wz[:, None, None] / decay * wx[None, :, None] * wx[None, None, :]
    u = s * ratio_u
    t = u * ratio_t
    return [a.ravel()[:, None] for a in (w * s * u, s, t, u)]


def energy_matrices(grid, p, ps, pt, pu):
    """Overlap, kinetic (from squared gradients) and potential matrices."""
    w, s, t, u = grid
    volume = w * u * (s**2 - t**2)
    overlap = p.T @ (volume * p)
    kinetic = sum(d.T @ (volume * d) for d in (ps, pt, pu))
    cross = pu.T @ (w * (s * (u**2 - t**2) * ps + t * (s**2 - u**2) * pt))
    potential = p.T @ (w * (s**2 - t**2 - 8 * s * u) * p)
    return overlap, kinetic + cross + cross.T, potential


def gradient_energy(b):
    grid = make_grid(4.0)
    u = grid[3]
    p = np.exp(u / (2 * (1 + b * u)))
    pu = p / (2 * (1 + b * u)**2)
    overlap, kinetic, potential = energy_matrices(grid, p, -2 * p, 0 * p, pu)
    return kinetic[0, 0] / overlap[0, 0], potential[0, 0] / overlap[0, 0]


def reference_energy(degree, zeta=1.9):
    """Variational energy with exp(-zeta*s) s^i t^j u^k, j even."""
    grid = make_grid(2 * zeta)
    _, s, t, u = grid
    columns = [[], [], [], []]
    for i in range(degree + 1):
        for j in range(0, degree + 1 - i, 2):
            for k in range(degree + 1 - i - j):
                p = s**i * t**j * u**k
                columns[0].append(p)
                columns[1].append(i * p / s - zeta * p)
                columns[2].append(j * p / t)
                columns[3].append(k * p / u)
    arrays = [np.hstack(c) for c in columns]
    overlap, kinetic, potential = energy_matrices(grid, *arrays)
    scale = 1 / np.sqrt(np.diag(overlap))
    scaling = np.outer(scale, scale)
    hamiltonian = (kinetic + potential) * scaling
    lowest = eigh(hamiltonian, overlap * scaling, eigvals_only=True)[0]
    return lowest, len(scale)


# Local energy from the definition, by differences in six coordinates.
mp.mp.dps = 50


def distances_mp(x):
    r1 = mp.sqrt(sum(a * a for a in x[:3]))
    r2 = mp.sqrt(sum(a * a for a in x[3:]))
    r12 = mp.sqrt(sum((x[i] - x[i + 3])**2 for i in range(3)))
    return r1, r2, r12


def defined_local_energy(x, b, cusp_slope=mp.mpf(1) / 2):
    def psi(y):
        r1, r2, r12 = distances_mp(y)
        return mp.exp(-2 * r1 - 2 * r2 + cusp_slope * r12 / (1 + b * r12))
    h = mp.mpf(10)**(-12)
    centre = psi(x)
    laplacian = mp.mpf(0)
    for i in range(6):
        plus, minus = list(x), list(x)
        plus[i] += h
        minus[i] -= h
        laplacian += (psi(plus) - 2 * centre + psi(minus)) / h**2
    r1, r2, r12 = distances_mp(x)
    return -laplacian / (2 * centre) - 2 / r1 - 2 / r2 + 1 / r12


# Find the optimum from the derivative, then test it by a wide scan.
b_best = brentq(lambda b: reduced_average(b)[1], 0.05, 0.5, xtol=1e-12)
e_best, _, term_means = reduced_average(b_best)
scan = np.linspace(0, 5, 501)
scan_results = [reduced_average(b)[:2] for b in scan]
scan_energy = np.array([r[0] for r in scan_results])
scan_slope = np.array([r[1] for r in scan_results])
assert np.all(scan_energy >= e_best - 1e-12)
assert np.count_nonzero(np.diff(np.sign(scan_slope))) == 1
assert abs(e_best + 2.878) < 1e-3
for b in (0.08, 0.3, 1.0):
    step = 1e-4
    difference = (reduced_average(b + step)[0]
                  - reduced_average(b - step)[0]) / (2 * step)
    assert abs(difference - reduced_average(b)[1]) < 1e-6

# Test the closed form at ordinary points and close to a nucleus.
points = [[0.4, -0.3, 0.7, -0.5, 0.2, 0.1],
          [1.1, 0.6, -0.2, 0.3, -0.9, 0.8],
          [0.0001, 0.0002, -0.0001, 0.5, 0.4, -0.3]]
largest_difference = 0.0
for point in points:
    x = [mp.mpf(str(a)) for a in point]
    for b in (mp.mpf("0.15"), mp.mpf("0.7")):
        error = abs(defined_local_energy(x, b)
                    - local_energy(*distances_mp(x), b))
        largest_difference = max(largest_difference, float(error))
assert largest_difference < 1e-9

# Test electron coalescence and the need for initial slope one half.
close = [mp.mpf(a) for a in ("0.5", "0.3", "-0.2", "0.50001", "0.3", "-0.2")]
b_mp = mp.mpf(b_best)
separation = distances_mp(close)[2]
coalescence = float(defined_local_energy(close, b_mp))
assert abs(coalescence - (-4.25 + 3 * b_best)) < 1e-3
wrong_energy = defined_local_energy(close, b_mp, mp.mpf(1) / 4)
wrong_product = float(separation * wrong_energy)
assert abs(wrong_product - 0.5) < 1e-3

# Compare with the squared-gradient energy in three dimensions.
for b in (0.0, b_best, 1.0):
    assert abs(sum(gradient_energy(b)) - reduced_average(b)[0]) < 1e-7
kinetic_best, potential_best = gradient_energy(b_best)
e_zero = reduced_average(0.0)[0]
assert abs(e_zero - (-17 / 4 + 152 / 109)) < 1e-10
grid = make_grid(4.0)
one = np.ones_like(grid[1])
plain = energy_matrices(grid, one, -2 * one, 0 * one, 0 * one)
e_plain = (plain[1][0, 0] + plain[2][0, 0]) / plain[0][0, 0]
assert abs(e_plain + 2.75) < 1e-10
assert abs(reduced_average(1e6)[0] - e_plain) < 1e-4

# Spread of the local energy with and without the Jastrow factor.
w, s, t, u = grid
volume = w * u * (s**2 - t**2)


def mean_and_spread(weight, values):
    mean = np.sum(weight * values) / np.sum(weight)
    return mean, np.sqrt(np.sum(weight * (values - mean)**2) / np.sum(weight))


jastrow_weight = volume * np.exp(u / (1 + b_best * u))
grid_local = local_energy((s + t) / 2, (s - t) / 2, u, b_best)
mean_jastrow, spread_jastrow = mean_and_spread(jastrow_weight, grid_local)
mean_plain, spread_plain = mean_and_spread(volume, -4 + 1 / u)
assert abs(mean_jastrow - e_best) < 1e-7
assert abs(mean_plain - e_plain) < 1e-9
assert spread_jastrow < spread_plain

# A richer variational basis supplies the reference.
e_reference_small, size_small = reference_energy(4)
e_reference, size_reference = reference_energy(5)
assert e_reference <= e_reference_small + 1e-8
assert abs(e_reference - e_reference_small) < 1e-4
assert abs(e_reference + 2.9037) < 1e-4
assert e_best > e_reference

# Metropolis sampling in Cartesian coordinates.
rng = np.random.default_rng(12)
walkers, warmup, samples, half_width = 3000, 400, 2000, 0.4


def distances(x):
    r = np.sqrt(np.sum(x**2, axis=2))
    separation = np.sqrt(np.sum((x[:, 0] - x[:, 1])**2, axis=1))
    return np.array([r[:, 0], r[:, 1], separation])


def log_density(d):
    return -4 * (d[0] + d[1]) + d[2] / (1 + b_best * d[2])


position = rng.normal(scale=0.6, size=(walkers, 2, 3))
current = distances(position)
current_log = log_density(current)
energy_sum = np.zeros(walkers)
accepted = 0
lowest_local, highest_local = np.inf, -np.inf
for step_number in range(warmup + samples):
    trial = position + rng.uniform(-half_width, half_width, position.shape)
    trial_distances = distances(trial)
    trial_log = log_density(trial_distances)
    accept = np.log(1 - rng.random(walkers)) < trial_log - current_log
    position[accept] = trial[accept]
    current[:, accept] = trial_distances[:, accept]
    current_log[accept] = trial_log[accept]
    if step_number >= warmup:
        values = local_energy(*current, b_best)
        energy_sum += values
        accepted += np.count_nonzero(accept)
        lowest_local = min(lowest_local, values.min())
        highest_local = max(highest_local, values.max())
walker_means = energy_sum / samples
e_monte_carlo = walker_means.mean()
monte_carlo_error = walker_means.std(ddof=1) / np.sqrt(walkers)
assert monte_carlo_error < 2e-3
assert abs(e_monte_carlo - e_best) < 4 * monte_carlo_error
assert lowest_local >= -4.25 - 1e-6
assert highest_local <= -2 + 3 * b_best + 1e-6

print("Energy as a function of b:")
for b in (0.0, 0.05, 0.10, 0.15, 0.20, 0.30, 0.50, 1.00):
    print(f"  b = {b:.2f} bohr^-1: E = {reduced_average(b)[0]:.5f} hartree")
print(f"Best b: {b_best:.5f} bohr^-1")
print(f"Best energy: {e_best:.6f} hartree")
print(f"Best energy converted: {e_best * HARTREE_EV:.3f} eV")
print(f"Mean of b(q^2+q+1)/q^3: {term_means[0]:.6f} hartree")
print(f"Mean of -1/(4q^4): {term_means[1]:.6f} hartree")
print(f"Mean of angular term: {term_means[2]:.6f} hartree")
print(f"Mean kinetic energy: {kinetic_best:.6f} hartree")
print(f"Mean potential energy: {potential_best:.6f} hartree")
print(f"Energy without Jastrow factor: {e_plain:.6f} hartree")
print(f"Reference, {size_small} functions: {e_reference_small:.5f} hartree")
print(f"Reference, {size_reference} functions: {e_reference:.5f} hartree")
print(f"Best energy minus reference: {e_best - e_reference:.5f} hartree")
recovered = 100 * (e_plain - e_best) / (e_plain - e_reference)
print(f"Share of gap from no-Jastrow energy closed: {recovered:.1f} percent")
print(f"Spread of E_L without Jastrow: {spread_plain:.4f} hartree")
print(f"Spread of E_L at best b: {spread_jastrow:.4f} hartree")
sample_energy = local_energy(0.5, 0.5, 1.0, b_best)
print(f"E_L at r1=r2=0.5, r12=1 bohr: {sample_energy:.5f} hartree")
print(f"Electron separation in cusp test: {float(separation):.1e} bohr")
print(f"E_L at that separation: {coalescence:.5f} hartree")
print(f"Limit -4.25+3b: {-4.25 + 3 * b_best:.5f} hartree")
print(f"E_L there with slope 1/4: {float(wrong_energy):.1f} hartree")
print(f"Largest closed-form error: {largest_difference:.1e} hartree")
print(f"Walkers: {walkers}; warm-up steps: {warmup}; samples each: {samples}")
print(f"Maximum move per coordinate: {half_width:.2f} bohr")
print(f"Acceptance: {100 * accepted / (walkers * samples):.1f} percent")
print(f"Monte Carlo energy: {e_monte_carlo:.5f} hartree")
print(f"Monte Carlo standard error: {monte_carlo_error:.5f} hartree")
print(f"Lowest sampled E_L: {lowest_local:.4f} hartree")
print(f"Highest sampled E_L: {highest_local:.4f} hartree")
print(f"Upper bound -2+3b on E_L: {-2 + 3 * b_best:.4f} hartree")
print("ALL CHECKS PASSED")
```

Printed output:

```
Energy as a function of b:
  b = 0.00 bohr^-1: E = -2.85550 hartree
  b = 0.05 bohr^-1: E = -2.87135 hartree
  b = 0.10 bohr^-1: E = -2.87707 hartree
  b = 0.15 bohr^-1: E = -2.87817 hartree
  b = 0.20 bohr^-1: E = -2.87693 hartree
  b = 0.30 bohr^-1: E = -2.87122 hartree
  b = 0.50 bohr^-1: E = -2.85654 hartree
  b = 1.00 bohr^-1: E = -2.82612 hartree
Best b: 0.14335 bohr^-1
Best energy: -2.878196 hartree
Best energy converted: -78.320 eV
Mean of b(q^2+q+1)/q^3: 0.311005 hartree
Mean of -1/(4q^4): -0.130726 hartree
Mean of angular term: 0.941525 hartree
Mean kinetic energy: 3.189201 hartree
Mean potential energy: -6.067397 hartree
Energy without Jastrow factor: -2.750000 hartree
Reference, 22 functions: -2.90371 hartree
Reference, 34 functions: -2.90372 hartree
Best energy minus reference: 0.02552 hartree
Share of gap from no-Jastrow energy closed: 83.4 percent
Spread of E_L without Jastrow: 1.0508 hartree
Spread of E_L at best b: 0.3382 hartree
E_L at r1=r2=0.5, r12=1 bohr: -2.28542 hartree
Electron separation in cusp test: 1.0e-05 bohr
E_L at that separation: -3.81996 hartree
Limit -4.25+3b: -3.81996 hartree
E_L there with slope 1/4: 49996.2 hartree
Largest closed-form error: 8.5e-15 hartree
Walkers: 3000; warm-up steps: 400; samples each: 2000
Maximum move per coordinate: 0.40 bohr
Acceptance: 57.0 percent
Monte Carlo energy: -2.87765 hartree
Monte Carlo standard error: 0.00056 hartree
Lowest sampled E_L: -3.8537 hartree
Highest sampled E_L: -1.9337 hartree
Upper bound -2+3b on E_L: -1.5700 hartree
ALL CHECKS PASSED
```
